\section*{Conventions and premises}

I work with a thin sheet in the $(x,y)$ plane, in a uniform magnetic field $\mathbf B=B\hat{\mathbf z}$ with $B\ge 0$. The sheet is a mosaic of electron puddles and hole puddles. The elementary charge is $e>0$, $\mathbf J$ is the current per unit width, and $\mathbf E$ is minus the gradient of the electrochemical potential, expressed as a voltage. The resistivity tensor is defined by $\mathbf E=\rho\,\mathbf J$, so its unit is the ohm. I write $I$ for the unit matrix and
\begin{equation}
R=\begin{pmatrix}0&-1\\1&0\end{pmatrix},\qquad R^2=-I,
\label{R}
\end{equation}
for the counterclockwise quarter turn. A label $s(\mathbf r)$ equals $+1$ in hole puddles and $-1$ in electron puddles.

My premises are these.
\begin{enumerate}
\item Inside a puddle the carriers are degenerate, have an isotropic dispersion and obey the linearised Boltzmann equation with a relaxation time $\tau$. Landau quantisation is left out.
\item Electrons and holes have the same density $n$, the same cyclotron mass $m_c$ and the same $\tau$.
\item The current varies slowly over a mean free path, so the resistivity of a uniform puddle holds locally. At a puddle boundary the electrochemical potential and the normal current are continuous.
\item The pattern is periodic, with a cell that may hold many puddles. Interchanging electrons and holes leaves the effective resistivity tensor unchanged.
\item Turning the pattern by $90^\circ$ leaves the effective tensor unchanged.
\end{enumerate}
A checkerboard satisfies premises 4 and 5: a shift by one tile interchanges the two types, and a quarter turn about a tile centre maps the pattern onto itself.

\section*{Step 1: the local resistivity}

I take one puddle with carriers of charge $q=se$. For holes, the distribution $f$ counts empty states and the energy $\varepsilon$ is the hole energy. I split $f=f_0+f_1$, with $f_0$ the Fermi function and $f_0'=\partial f_0/\partial\varepsilon$. The magnetic force does not act on $f_0$, because $\nabla_{\mathbf k}f_0=\hbar\mathbf v f_0'$ is perpendicular to $\mathbf v\times\mathbf B$. To first order in $\mathbf E$,
\begin{equation}
q f_0'\,\mathbf v\cdot\mathbf E+\frac{q}{\hbar}(\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}f_1=-\frac{f_1}{\tau}.
\label{BTE}
\end{equation}
I define $m_c=\hbar k/|\mathbf v|$, so that $\mathbf v=\hbar\mathbf k/m_c$, and try $f_1=-f_0'\,\mathbf v\cdot\mathbf P$ with a vector $\mathbf P$ that depends on energy alone. The derivative in (\ref{BTE}) runs perpendicular to $\mathbf k$, along a line of constant energy. It therefore acts on the explicit $\mathbf k$ in $\mathbf v\cdot\mathbf P=\hbar\mathbf k\cdot\mathbf P/m_c$ and on nothing else. After division by $f_0'$,
\begin{equation}
q\,\mathbf v\cdot\mathbf E-\frac{q}{m_c}(\mathbf v\times\mathbf B)\cdot\mathbf P=\frac{\mathbf v\cdot\mathbf P}{\tau}.
\end{equation}
Since $(\mathbf v\times\mathbf B)\cdot\mathbf P=-\mathbf v\cdot(\mathbf P\times\mathbf B)$ and the direction of $\mathbf v$ is arbitrary,
\begin{equation}
\mathbf P=q\tau\mathbf E+\frac{q\tau}{m_c}\,\mathbf P\times\mathbf B .
\label{P}
\end{equation}

For the current I need the average of $v_iv_j$ over the Fermi circle. With total degeneracy $g$ the density is $n=gk_F^2/4\pi$, and the density of states at the Fermi level is $gk_F/(2\pi\hbar v_F)$. The angular average of $v_iv_j$ is $\tfrac12v_F^2\delta_{ij}$. Therefore
\begin{equation}
\mathbf J=q\,\frac{gk_F}{2\pi\hbar v_F}\,\frac{v_F^2}{2}\,\mathbf P=\frac{nq}{m_c}\,\mathbf P ,
\label{J}
\end{equation}
with $m_c=\hbar k_F/v_F$ from here on. In the plane $\mathbf P\times\mathbf B=-B\,R\mathbf P$. I solve (\ref{P}) for $\mathbf E$ and insert (\ref{J}):
\begin{equation}
\mathbf E=\frac{m_c}{nq^2\tau}\,\mathbf J+\frac{B}{nq}\,R\mathbf J .
\end{equation}
With the mobility $\mu=e\tau/m_c$, the zero-field resistivity $\rho_0=1/(ne\mu)$ and $\beta=\mu B$, this becomes
\begin{equation}
\rho(\mathbf r)=\rho_0\,[\,I+s(\mathbf r)\,\beta R\,].
\label{local}
\end{equation}
The diagonal element is $\rho_0$ at every field, so a single puddle has no magnetoresistance. The Hall element is $\rho_{yx}=\pm\beta\rho_0$, positive for holes.

\section*{Step 2: the effective tensor}

In the steady state
\begin{equation}
\partial_xE_y-\partial_yE_x=0,\qquad \partial_xJ_x+\partial_yJ_y=0,
\label{field}
\end{equation}
in the weak sense, which includes the boundary conditions of premise 3. Angle brackets denote the average over a cell. I prescribe $\langle\mathbf E\rangle$ and write $\mathbf E=\langle\mathbf E\rangle-\nabla\phi$ with periodic $\phi$. The local conductivity $\rho^{-1}$ is bounded, and $\mathbf E\cdot\rho^{-1}\mathbf E=|\mathbf E|^2/[\rho_0(1+\beta^2)]$ is positive. The Lax--Milgram theorem then gives one solution, with $\phi$ fixed up to a constant. The solution is linear in $\langle\mathbf E\rangle$, so there is a matrix $\sigma_e$ with $\langle\mathbf J\rangle=\sigma_e\langle\mathbf E\rangle$.

Integration by parts gives $\langle\nabla\phi\cdot\mathbf J\rangle=0$, because $\mathbf J$ has no divergence. Also $\mathbf J\cdot R\mathbf J=0$, so the Hall field does no work. Together,
\begin{equation}
\langle\mathbf E\rangle\cdot\langle\mathbf J\rangle=\langle\mathbf E\cdot\mathbf J\rangle=\rho_0\langle J^2\rangle .
\label{power}
\end{equation}
This is positive for $\langle\mathbf E\rangle\neq0$. Hence $\sigma_e$ is invertible, and $\rho_e=\sigma_e^{-1}$ has a positive definite symmetric part. If the antisymmetric part of $\rho_e$ is $aR$, then $\det\rho_e$ equals the determinant of the symmetric part plus $a^2$. Thus $\det\rho_e>0$.

\section*{Step 3: the dual sheet}

A quarter turn converts a curl-free field into a divergence-free one and vice versa:
\begin{equation}
\nabla\cdot(R\mathbf E)=-(\partial_xE_y-\partial_yE_x)=0,\qquad
\hat{\mathbf z}\cdot\nabla\times(R\mathbf J)=\nabla\cdot\mathbf J=0 .
\end{equation}
For any constant resistance $c>0$ I can therefore define new fields
\begin{equation}
\mathbf E'=c\,R\mathbf J,\qquad \mathbf J'=\frac1c\,R\mathbf E,
\label{dual}
\end{equation}
which also satisfy (\ref{field}). The local tensor (\ref{local}) is a combination of $I$ and $R$ and commutes with $R$. So
\begin{equation}
\mathbf J'=\frac1c R\rho\,\mathbf J=\frac1c\,\rho R\mathbf J=\frac{1}{c^2}\,\rho\,\mathbf E',
\end{equation}
and the new fields belong to a sheet with local resistivity $\rho'=c^2\rho^{-1}$. From $(I+s\beta R)(I-s\beta R)=(1+\beta^2)I$ I obtain
\begin{equation}
\rho'=\frac{c^2}{\rho_0(1+\beta^2)}\,(I-s\beta R).
\end{equation}
Now I choose
\begin{equation}
c=\rho_0\sqrt{1+\beta^2}.
\label{c}
\end{equation}
Then $\rho'=\rho_0(I-s\beta R)$. This is the original mosaic with electrons and holes interchanged. The choice works for both types at once because they share the determinant $\det\rho=\rho_0^2(1+\beta^2)$.

The averages of (\ref{dual}) give $\langle\mathbf E'\rangle=cR\langle\mathbf J\rangle$ and
\begin{equation}
\langle\mathbf J'\rangle=\frac1cR\rho_e\langle\mathbf J\rangle=\frac1{c^2}R\rho_eR^{-1}\langle\mathbf E'\rangle .
\end{equation}
The effective resistivity of the interchanged mosaic is therefore
\begin{equation}
\rho_e'=c^2R\,\rho_e^{-1}R^{-1}=\frac{c^2}{\det\rho_e}\,\rho_e^{T},
\label{edual}
\end{equation}
where the last form is an identity for invertible $2\times2$ matrices.

\section*{Step 4: using the symmetry}

Premise 4 says $\rho_e'=\rho_e$. The determinant of (\ref{edual}) then reads $\det\rho_e=c^4/\det\rho_e$. Since $\det\rho_e>0$,
\begin{equation}
\det\rho_e=c^2=\rho_0^2(1+\beta^2),\qquad \rho_e=\rho_e^{T}.
\label{det}
\end{equation}
The second statement follows when I put the first back into (\ref{edual}). So the effective Hall resistivity vanishes before I have used isotropy.

Premise 5 says that $\rho_e$ commutes with $R$, which restricts it to $\rho_e=aI+bR$. Symmetry removes $b$, and (\ref{det}) leaves $a^2=c^2$. Positive dissipation selects $a=c$:
\begin{equation}
\boxed{\;\rho_e=\rho_0\sqrt{1+\beta^2}\;I,\qquad \rho_{e,yx}=0.\;}
\label{result}
\end{equation}

For weak fields
\begin{equation}
\frac{\rho_{e,xx}}{\rho_0}=1+\frac{\beta^2}{2}+O(\beta^4).
\label{weak}
\end{equation}
For strong fields I use
\begin{equation}
\frac{\rho_{e,xx}}{\rho_0}-\beta=\frac{1}{\sqrt{1+\beta^2}+\beta}\longrightarrow0 ,\qquad \beta\to\infty .
\end{equation}
The resistivity thus approaches the line $\rho_0\beta=B/(ne)$ and does not saturate within the premises. The mobility drops out of this line.

Equation (\ref{power}) tells me where the extra resistance comes from. With (\ref{result}) it gives
\begin{equation}
\frac{\langle J^2\rangle}{|\langle\mathbf J\rangle|^2}=\sqrt{1+\beta^2}.
\label{crowd}
\end{equation}
The local dissipation coefficient stays at $\rho_0$. The opposite Hall fields make the current uneven, and the larger mean square current costs the additional power.

\section*{Check 1: stripes}

Equal stripes with boundaries perpendicular to $x$ satisfy premise 4, through a shift by one stripe, but not premise 5 when $\beta>0$. They can be solved directly. For fields that depend on $x$ alone, (\ref{field}) makes $E_y$ and $J_x$ uniform. The local law gives
\begin{equation}
J_y=\frac{E_y}{\rho_0}-s\beta J_x,\qquad
E_x=\rho_0J_x-s\beta\rho_0J_y=\rho_0(1+\beta^2)J_x-s\beta E_y .
\end{equation}
I average with $\langle s\rangle=0$:
\begin{equation}
\rho_e^{\rm stripes}=\begin{pmatrix}\rho_0(1+\beta^2)&0\\0&\rho_0\end{pmatrix}.
\end{equation}
The tensor is symmetric and has determinant $\rho_0^2(1+\beta^2)$, as (\ref{det}) demands. Its two principal values differ, so premise 5 is needed for (\ref{result}). Their geometric mean is the isotropic result.

\section*{Check 2: a checkerboard in weak field}

The coefficient $1/2$ in (\ref{weak}) can be found without duality. I fix $\langle\mathbf J\rangle=\mathbf J_0$ along $x$. Let $\Gamma$ project a field onto its divergence-free part with zero mean. Since $\mathbf E/\rho_0=\mathbf J+s\beta R\mathbf J$ is curl-free, $\Gamma$ annihilates it, and
\begin{equation}
\mathbf J=\mathbf J_0-\beta\,\Gamma(sR\mathbf J).
\end{equation}
The factors $s$ and $R$ preserve the mean-square norm and $\Gamma$ does not raise it, so iteration converges for $\beta<1$. The first-order term is $\mathbf J_1=-\Gamma(sR\mathbf J_0)$. In Fourier space $\Gamma$ projects onto $\hat{\mathbf t}=R\hat{\mathbf k}$, and $R\mathbf J_0$ points along $y$, where $\hat t_y^2=k_x^2/k^2$. All corrections have zero mean, so the second-order correction does not enter $\langle J^2\rangle$ at order $\beta^2$. Equation (\ref{power}) then gives
\begin{equation}
\frac{\rho_{e,xx}}{\rho_0}=1+W\beta^2+O(\beta^3),\qquad W=\sum_{\mathbf k\ne0}|s_{\mathbf k}|^2\frac{k_x^2}{k^2}.
\end{equation}
For a checkerboard $s=\operatorname{sgn}(\sin x)\operatorname{sgn}(\sin y)$, with lengths in suitable units. Its Fourier series contains $\sin mx\,\sin ly$ with odd $m,l$ and amplitude $16/(\pi^2ml)$, so
\begin{equation}
W=\frac{64}{\pi^4}\sum_{m,l\ \rm odd>0}\frac{1}{m^2l^2}\,\frac{m^2}{m^2+l^2}
=\frac{16}{\pi^3}\sum_{l\ \rm odd>0}\frac{\tanh(\pi l/2)}{l^3}=\frac12 .
\label{W}
\end{equation}
The middle form uses the partial-fraction series of $\tanh$. The value follows from the first form: interchanging $m$ and $l$ gives the same $W$, and the two versions add up to $(64/\pi^4)(\pi^2/8)^2=1$. This agrees with (\ref{weak}). For the stripes all $\mathbf k$ lie along $x$, so $W=1$, again in agreement with the direct solution.

\section*{Illustration: a HgTe quantum well at critical thickness}

I model the well at critical thickness as a gapless sheet with the assumed dispersion $\varepsilon=\pm\hbar v_Fk$. The assumed parameters are $v_F=500000$ m/s, total degeneracy $g=2$, density $n=0.001$ nm$^{-2}$ in each type of puddle, mobility $\mu=10$ m$^2$/(V\,s), and puddle width 10000 nm. The numbers below belong to this model. The temperature is 20 K.

First I compare the model with the premises. The Fermi wavenumber is $k_F=\sqrt{4\pi n/g}=0.0793$ nm$^{-1}$, and the Fermi energy $\hbar v_Fk_F$ is 26.1 meV, more than ten times $k_BT=1.72$ meV. The mean free path $v_F\tau=\hbar k_F\mu/e$ is 522 nm, less than a tenth of the puddle width. At the highest field used, 0.5 T, the cyclotron energy $\hbar\omega_c=\hbar eB/m_c$ is 3.15 meV. With $X=2\pi^2k_BT/\hbar\omega_c$, the thermal factor $X/\sinh X$ of the first harmonic in the Lifshitz--Kosevich formula is below one thousandth.

The zero-field resistivity is
\begin{equation}
\rho_0=\frac1{ne\mu}=624.2\ \Omega .
\end{equation}
Equation (\ref{result}) and its two limiting forms give the following table.

\begin{center}
\begin{tabular}{ccccc}
$B$ (T) & $\beta$ & $\rho_{e,xx}$ ($\Omega$) & $\rho_0(1+\beta^2/2)$ ($\Omega$) & $B/(ne)$ ($\Omega$)\\ \hline
0.01 & 0.100 & 627.3 & 627.3 & 62.42\\
0.1 & 1.00 & 882.7 & 936.2 & 624.2\\
0.5 & 5.00 & 3183 & 8426 & 3121
\end{tabular}
\end{center}

At 0.01 T the sheet follows the quadratic form, and its resistivity has risen by 0.499 per cent. At 0.5 T it lies 1.98 per cent above the straight line $B/(ne)$. There each puddle has a Hall resistivity of magnitude 3121 $\Omega$, while the effective Hall resistivity is zero. By (\ref{crowd}) the mean square current density is 5.10 times the square of the mean, and the sheet resistance has grown by this same factor.